# Spherical or elongated wafer bow: locating the critical film mismatch: test program

```python
"""Spherical-to-elongated bow of a film/substrate disc.

Result under test: with uniform principal curvatures kx, ky the spherical bow
of a free disc loses stability at the film mismatch
    e_c = 2 D k_c / (B_f h_f d),   k_c = sqrt(192 (1-nu) D / S) / R^2.
S: sum of (Young modulus x thickness); D: bending stiffness about the neutral
plane; B_f = E_f/(1-nu): biaxial film modulus; d: neutral plane to film middle;
R: disc radius; h_f, h_s: film and substrate thickness; nu: Poisson ratio.
Mismatch e > 0 means that the free film is larger than the substrate.
Curvature > 0 means that the film side is convex; deflection is measured
towards the substrate side, height z from substrate bottom towards the film.
"""
import numpy as np
from math import comb, sqrt, pi
from numpy.polynomial import polynomial as P
from numpy.polynomial.legendre import Legendre, leggauss
from scipy.optimize import brentq, minimize, minimize_scalar
from scipy.constants import g

# Rough typical values: thick GaN on a thin 150 mm c-plane sapphire wafer
R, h_s, h_f = 75e-3, 650e-6, 50e-6
E_s, E_f, nu = 430e9, 320e9, 0.30
expansion_difference, cooling = 2.0e-6, 1000.0
density_s, density_f = 3980.0, 6150.0
toughness = 2.0e6                      # Pa sqrt(m), rough, sapphire
e_cool = expansion_difference * cooling


def plate(E_film, h_film):
    """S, D, moment per unit mismatch, neutral height, k_c, e_c."""
    S_s, S_f = E_s * h_s, E_film * h_film
    S = S_s + S_f
    gap = (h_s + h_film) / 2
    D = ((E_s * h_s**3 + E_film * h_film**3) / 12
         + S_s * S_f / S * gap**2) / (1 - nu**2)
    arm = S_s / S * gap
    moment = E_film / (1 - nu) * h_film * arm
    neutral = h_s / 2 + S_f / S * gap
    k_c = sqrt(192 * (1 - nu) * D / S) / R**2
    return S, D, moment, neutral, k_c, 2 * D * k_c / moment


S, D, moment, neutral, k_c, e_c = plate(E_f, h_f)


def energy(kx, ky, e):
    """Closed energy per area, relative to the flat state, J/m^2."""
    return (S * R**4 * kx**2 * ky**2 / 384
            + D / 2 * (kx**2 + ky**2 + 2 * nu * kx * ky)
            - moment * e * (kx + ky))


def disc_nodes(n_radial, n_angle):
    """Nodes on the unit disc; the weights average over the disc."""
    s, ws = leggauss(n_radial)
    s, ws = (s + 1) / 2, ws / 2
    angle = 2 * pi * (np.arange(n_angle) + 0.5) / n_angle
    r = np.sqrt(s)[:, None]
    weight = np.repeat(ws / n_angle, n_angle)
    return (r * np.cos(angle)).ravel(), (r * np.sin(angle)).ravel(), weight


def strain_vector(e11, e22, e12, poisson, weight):
    """Vector whose squared norm is the isotropic plane-stress form."""
    root = np.sqrt(weight)
    return np.concatenate([
        root * sqrt((1 + poisson) / 2) * (e11 + e22),
        root * sqrt((1 - poisson) / 2) * (e11 - e22),
        root * sqrt(2 * (1 - poisson)) * e12])


def make_layered(nu_sub, nu_film):
    """Energy from the strains of each layer; in-plane motion is relaxed."""
    X, Y, W = disc_nodes(6, 16)
    one, zero = np.ones_like(X), np.zeros_like(X)
    columns = [(one, zero, zero), (3 * X**2, zero, zero),
               (Y**2, zero, X * Y), (zero, one, zero),
               (zero, 3 * Y**2, zero), (zero, X**2, X * Y)]
    node, node_weight = leggauss(2)
    sheets = []
    for bottom, thick, E, po, film in ((0, h_s, E_s, nu_sub, 0),
                                       (h_s, h_f, E_f, nu_film, 1)):
        for q, wq in zip(node, node_weight):
            sheets.append((bottom + thick * (q + 1) / 2, po, film,
                           W * wq * thick / 2 * E / (1 - po**2)))
    design = np.vstack([np.column_stack(
        [strain_vector(*c, po, w) for c in columns])
        for z, po, film, w in sheets])

    def solve(kx, ky, e):
        target = np.concatenate([strain_vector(
            z * kx + (kx * R * X)**2 / 2 - film * e,
            z * ky + (ky * R * Y)**2 / 2 - film * e,
            kx * ky * R**2 * X * Y / 2, po, w)
            for z, po, film, w in sheets])
        coefficient = np.linalg.lstsq(design, -target, rcond=None)[0]
        rest = target + design @ coefficient
        return rest @ rest / 2, coefficient
    return solve


def find_threshold(energy_function, low, high):
    """Mismatch at which the spherical minimum turns soft to kx - ky."""
    def stiffness(e):
        k = minimize_scalar(lambda q: energy_function(q, q, e),
                            bounds=(0, 5), method="bounded",
                            options={"xatol": 1e-10}).x
        d = 1e-3
        return (energy_function(k + d, k - d, e)
                + energy_function(k - d, k + d, e)
                - 2 * energy_function(k, k, e)) / d**2
    return brentq(stiffness, low, high, xtol=1e-11)


def lowest(function):
    """Lowest minimum found from several unequal starts."""
    starts = [(2, 0.3), (0.3, 2), (-1, 1), (1.1, 0.9)]
    runs = [minimize(function, np.array(s) * k_c, method="Nelder-Mead",
                     options={"xatol": 1e-9, "fatol": 1e-13,
                              "maxiter": 2000}) for s in starts]
    return min(runs, key=lambda run: run.fun)


def spherical(load):
    """Curvature / k_c on the spherical branch at load = e / e_c."""
    return brentq(lambda k: (1 + nu) * k + (1 - nu) * k**3 - 2 * load,
                  0, 2 * load / (1 + nu) + 1)


# Closed energy against the layer-by-layer energy
layered = make_layered(nu, nu)
for kx, ky, e in ((0.9, 0.2, 0.002), (0.5, 0.5, 0.001),
                  (-0.4, 0.7, 0.0015), (1.5, 1.1, -0.001)):
    direct = layered(kx, ky, e)[0] - layered(0, 0, e)[0]
    assert abs(direct - energy(kx, ky, e)) < 1e-8 * (1 + abs(direct))

# Threshold from the layered energy and from the two-curvature energy
e_layered = find_threshold(lambda a, b, e: layered(a, b, e)[0],
                           0.5 * e_c, 2 * e_c)
e_search = find_threshold(energy, 0.5 * e_c, 2 * e_c)
assert abs(e_layered / e_c - 1) < 3e-5
assert abs(e_search / e_c - 1) < 3e-5

# Both branches against direct minimisation
for load in (0.5, 0.9, 1.2, 2.0):
    found = np.sort(lowest(lambda k: energy(k[0], k[1], load * e_c)).x) / k_c
    if load < 1:
        expected = np.full(2, spherical(load))
    else:
        split = sqrt(load**2 - 1)
        expected = np.array([load - split, load + split])
        k_round = spherical(load) * k_c
        assert (energy(*(expected * k_c), load * e_c)
                < energy(k_round, k_round, load * e_c))
    assert np.max(np.abs(found - expected)) < 1e-5

# Thin-film limit


def thin_formula(h_film):
    return 4 / 3 * E_s * h_s**3 / (E_f * h_film * R**2 * (1 + nu)**1.5)


assert abs(plate(E_f, 1e-5 * h_s)[5] / thin_formula(1e-5 * h_s) - 1) < 1e-4

# State after cooling
load = e_cool / e_c
assert load > 1
k_big = k_c * (load + sqrt(load**2 - 1))
k_small = k_c * (load - sqrt(load**2 - 1))
k_sphere = spherical(load) * k_c
energy_gain = energy(k_sphere, k_sphere, e_cool) - energy(k_big, k_small,
                                                        e_cool)

# Centre strain and stresses from the layered solution with uniform curvatures;
# the stresses are those along the strongly curved axis
coefficient = layered(k_big, k_small, e_cool)[1]
strain_x0, strain_y0 = coefficient[0], coefficient[3]
film_force = E_f / (1 - nu) * e_cool * h_f
centre_strain = (1 - nu) * (film_force / S + k_big * k_small * R**2 / 16)
assert abs(strain_x0 + neutral * k_big - centre_strain) < 1e-9
assert abs(strain_y0 + neutral * k_small - centre_strain) < 1e-9


def stress_x(z, E, e):
    ex = strain_x0 + z * k_big - e
    ey = strain_y0 + z * k_small - e
    return E / (1 - nu**2) * (ex + nu * ey)


tension_substrate = stress_x(h_s, E_s, 0)
film_low, film_top = stress_x(h_s, E_f, e_cool), stress_x(h_s + h_f, E_f,
                                                       e_cool)
assert film_low < 0 and film_top < 0 < tension_substrate
flaw = (toughness / tension_substrate)**2 / pi


# Ritz model with curvature that varies over the disc.
# Lengths: in-plane R, deflection sqrt(D/S); load m = M R^2/(D sqrt(D/S)).
def ritz_model(N):
    X, Y, W = disc_nodes(20, 40)
    slopes, bends, trace = [], [], []
    for lobed in (0, 1):
        for k in range(1, N + 1):
            c = np.zeros((10, 10))
            n = k - lobed
            for i in range(n + 1):
                if lobed:
                    c[2 * i + 2, 2 * (n - i)] += comb(n, i)
                    c[2 * i, 2 * (n - i) + 2] -= comb(n, i)
                else:
                    c[2 * i, 2 * (n - i)] += comb(n, i)
            cx, cy = P.polyder(c, axis=0), P.polyder(c, axis=1)
            slopes.append((P.polyval2d(X, Y, cx), P.polyval2d(X, Y, cy)))
            k11 = P.polyval2d(X, Y, P.polyder(cx, axis=0))
            k22 = P.polyval2d(X, Y, P.polyder(cy, axis=1))
            k12 = P.polyval2d(X, Y, P.polyder(cx, axis=1))
            bends.append(strain_vector(k11, k22, k12, nu, W))
            trace.append(np.sum(W * (k11 + k22)))
    zero, columns = np.zeros_like(X), []
    stretch_weight = W / (1 - nu**2)
    for i in range(2 * N):
        for j in range(2 * N - i):
            odd, even = Legendre.basis(2 * i + 1), Legendre.basis(2 * j)
            d_odd, d_even = odd.deriv(), even.deriv()
            columns.append(strain_vector(
                d_odd(X) * even(Y), zero, odd(X) * d_even(Y) / 2,
                nu, stretch_weight))
            columns.append(strain_vector(
                zero, d_odd(Y) * even(X), odd(Y) * d_even(X) / 2,
                nu, stretch_weight))
    Q = np.linalg.qr(np.column_stack(columns))[0]
    rest = np.zeros((2 * N, 2 * N, 3 * X.size))
    for i, (ax, ay) in enumerate(slopes):
        for j, (bx, by) in enumerate(slopes):
            v = strain_vector(ax * bx / 2, ay * by / 2,
                              (ax * by + ay * bx) / 4, nu, stretch_weight)
            rest[i, j] = v - Q @ (Q.T @ v)
    quartic = np.tensordot(rest, rest, axes=(2, 2))
    bends = np.array(bends)
    return quartic, bends @ bends.T, np.array(trace)


def ritz_parts(model, c, m):
    """Energy, gradient and Hessian of the Ritz model."""
    T, B, f = model
    Tc = T @ c
    A = Tc @ c
    value = c @ A @ c / 2 + c @ B @ c / 2 - m * f @ c
    gradient = 2 * A @ c + B @ c - m * f
    hessian = 2 * A + 4 * np.einsum("ijm,j->im", Tc, c) + B
    return value, gradient, hessian


def axisymmetric(model, m):
    N = len(model[2]) // 2
    c = np.zeros(2 * N)
    for part in np.linspace(0, m, 13)[1:]:
        for _ in range(8):
            _, grad, hess = ritz_parts(model, c, part)
            c[:N] -= np.linalg.solve(hess[:N, :N], grad[:N])
    assert np.linalg.norm(ritz_parts(model, c, m)[1]) < 1e-6
    return c


def ritz_threshold(model, m_ref):
    N = len(model[2]) // 2

    def softest(ratio):
        c = axisymmetric(model, ratio * m_ref)
        hess = ritz_parts(model, c, ratio * m_ref)[2]
        return np.linalg.eigvalsh(hess[N:, N:])[0]
    return brentq(softest, 0.3, 3.0, xtol=1e-10)


def ritz_minimum(model, m, seed):
    N = len(model[2]) // 2
    start = axisymmetric(model, m)
    start[N] += seed
    run = minimize(lambda c: ritz_parts(model, c, m)[0], start,
                   jac=lambda c: ritz_parts(model, c, m)[1],
                   hess=lambda c: ritz_parts(model, c, m)[2],
                   method="trust-exact",
                   options={"gtol": 1e-8, "maxiter": 500})
    assert np.linalg.norm(ritz_parts(model, run.x, m)[1]) < 1e-5
    return np.sum(run.x[:N]), np.sum(run.x[N:])


deflection_unit = sqrt(D / S)
m_c = moment * e_c * R**2 / (D * deflection_unit)
models = [ritz_model(N) for N in (1, 2, 3, 4)]
ratios = [ritz_threshold(model, m_c) for model in models]
assert abs(ratios[0] - 1) < 1e-7
assert abs(ratios[3] / ratios[2] - 1) < 0.01
below = ritz_minimum(models[3], 0.9 * ratios[3] * m_c, 0.1)
above = ritz_minimum(models[3], 1.1 * ratios[3] * m_c, 0.1)
assert abs(below[1]) < 1e-3 and abs(above[1]) > 0.5
mean_rim, lobe_rim = ritz_minimum(models[3], load * m_c, 1.0)
ritz_bows = np.array([mean_rim + abs(lobe_rim),
                      mean_rim - abs(lobe_rim)]) * deflection_unit

# Other neglected effects, estimated with uniform curvatures
unequal = make_layered(0.29, 0.32)
e_unequal = find_threshold(lambda a, b, e: unequal(a, b, e)[0],
                           0.5 * e_c, 2 * e_c)
e_soft_film = plate(0.95 * E_f, h_f)[5]
weight_area = g * (density_s * h_s + density_f * h_f)
weight_moment = pi * weight_area * R**2 / 4
tilt = 0.005
k_tilt = lowest(lambda k: energy(k[0], k[1], e_c)
                - tilt * moment * e_c * (k[0] - k[1])).x


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


show("disc radius R", R * 1e3, "mm")
show("substrate thickness", h_s * 1e6, "um")
show("film thickness", h_f * 1e6, "um")
show("substrate Young modulus", E_s / 1e9, "GPa")
show("film Young modulus", E_f / 1e9, "GPa")
show("Poisson ratio", nu)
show("expansion difference", expansion_difference * 1e6, "1e-6/K")
show("cooling", cooling, "K")
show("mismatch after cooling", e_cool * 100, "%")
show("film biaxial modulus", E_f / (1 - nu) / 1e9, "GPa")
show("stretching stiffness S", S / 1e6, "MN/m")
show("neutral plane above substrate bottom", neutral * 1e6, "um")
show("neutral plane to film middle d", (h_s + h_f / 2 - neutral) * 1e6, "um")
show("bending stiffness D", D, "N m")
show("critical curvature", k_c, "1/m")
show("critical bow", k_c * R**2 / 2 * 1e3, "mm")
show("critical moment", moment * e_c, "N")
show("critical mismatch, formula", e_c * 100, "%", 5)
show("critical mismatch, two-curvature search", e_search * 100, "%", 5)
show("critical mismatch, layered energy", e_layered * 100, "%", 5)
show("critical cooling", e_c / expansion_difference, "K")
show("thin-film formula for critical mismatch", thin_formula(h_f) * 100, "%")
show("load e/e_c after cooling", load)
show("large curvature after cooling", k_big, "1/m")
show("small curvature after cooling", k_small, "1/m")
show("ratio of curvatures", k_big / k_small)
show("bow along strongly curved axis", k_big * R**2 / 2 * 1e3, "mm")
show("bow along weakly curved axis", k_small * R**2 / 2 * 1e3, "mm")
show("unstable spherical curvature", k_sphere, "1/m")
show("energy gain over spherical state, uniform model", energy_gain, "J/m^2")
show("largest slope at rim", k_big * R)
for N, ratio in zip((1, 2, 3, 4), ratios):
    show(f"Ritz threshold / e_c, {N} radial terms per family", ratio, "", 5)
show("Ritz critical mismatch", ratios[3] * e_c * 100, "%")
show("Ritz critical cooling", ratios[3] * e_c / expansion_difference, "K")
show("Ritz larger bow after cooling", ritz_bows[0] * 1e3, "mm")
show("Ritz smaller bow after cooling", ritz_bows[1] * 1e3, "mm")
show("critical mismatch, Poisson 0.29 / 0.32", e_unequal * 100, "%")
show("critical mismatch, film modulus 5% lower", e_soft_film * 100, "%")
show("bound on weight moment / critical moment",
     weight_moment / (moment * e_c) * 100, "%", 3)
show("moment imbalance +/-", tilt * 100, "%")
show("larger curvature at e_c with imbalance, uniform model", max(k_tilt), "1/m")
show("smaller curvature at e_c with imbalance, uniform model", min(k_tilt), "1/m")
show("centre strain of neutral plane, uniform model", centre_strain * 100, "%")
show("centre film stress at interface, strong axis, uniform model", film_low / 1e6, "MPa")
show("centre film stress at top, strong axis, uniform model", film_top / 1e6, "MPa")
show("centre substrate tension at interface, strong axis, uniform model", tension_substrate / 1e6, "MPa")
show("rough substrate toughness", toughness / 1e6, "MPa m^0.5")
show("dangerous flaw size, rough", flaw * 1e6, "um", 2)
print("all good")
```

It prints:

```
disc radius R: 75 mm
substrate thickness: 650 um
film thickness: 50 um
substrate Young modulus: 430 GPa
film Young modulus: 320 GPa
Poisson ratio: 0.3
expansion difference: 2 1e-6/K
cooling: 1000 K
mismatch after cooling: 0.2 %
film biaxial modulus: 457.1 GPa
stretching stiffness S: 295.5 MN/m
neutral plane above substrate bottom: 344 um
neutral plane to film middle d: 331 um
bending stiffness D: 12.85 N m
critical curvature: 0.4299 1/m
critical bow: 1.209 mm
critical moment: 11.05 N
critical mismatch, formula: 0.14605 %
critical mismatch, two-curvature search: 0.14606 %
critical mismatch, layered energy: 0.14606 %
critical cooling: 730.3 K
thin-film formula for critical mismatch: 0.118 %
load e/e_c after cooling: 1.369
large curvature after cooling: 0.9908 1/m
small curvature after cooling: 0.1865 1/m
ratio of curvatures: 5.312
bow along strongly curved axis: 2.787 mm
bow along weakly curved axis: 0.5245 mm
unstable spherical curvature: 0.5128 1/m
energy gain over spherical state, uniform model: 0.2967 J/m^2
largest slope at rim: 0.07431
Ritz threshold / e_c, 1 radial terms per family: 1
Ritz threshold / e_c, 2 radial terms per family: 1.0352
Ritz threshold / e_c, 3 radial terms per family: 1.0416
Ritz threshold / e_c, 4 radial terms per family: 1.0411
Ritz critical mismatch: 0.1521 %
Ritz critical cooling: 760.3 K
Ritz larger bow after cooling: 2.404 mm
Ritz smaller bow after cooling: 0.5658 mm
critical mismatch, Poisson 0.29 / 0.32: 0.142 %
critical mismatch, film modulus 5% lower: 0.1518 %
bound on weight moment / critical moment: 1.13 %
moment imbalance +/-: 0.5 %
larger curvature at e_c with imbalance, uniform model: 0.5623 1/m
smaller curvature at e_c with imbalance, uniform model: 0.3125 1/m
centre strain of neutral plane, uniform model: 0.01538 %
centre film stress at interface, strong axis, uniform model: -731.3 MPa
centre film stress at top, strong axis, uniform model: -712.9 MPa
centre substrate tension at interface, strong axis, uniform model: 245.8 MPa
rough substrate toughness: 2 MPa m^0.5
dangerous flaw size, rough: 21 um
all good
```
